**Donor doping and the oxygen-pressure dependence of parabolic oxide growth**

The program tests $k=D_V[\frac32(p_2-p_1)+d\ln(p_2/p_1)]$ for a hole-conducting, cation-deficient oxide MO with $X^2=2kt$. Here $D_V$ is the vacancy diffusivity, $d$ the fixed donor fraction, and $p_1$ and $p_2$ the hole fractions at the metal and gas faces. It asserts agreement with a moving-boundary solution of the Nernst–Planck fluxes, after the known share of newly formed sites filled by arriving metal is taken into account. It also asserts mass action by free-energy minimization, the one-sixth power law without donors, the logarithm with donors, and the cut-off by ionic conduction. For the example at 1300 K and 100 Torr, the output gives $k=1.45\times10^{-11}$ cm²/s without donors and $2.64\times10^{-10}$ cm²/s with 0.1 % donors. The local pressure exponent falls from 0.172 to 0.052. Coulomb association is the largest neglected effect that the program sizes: the screened estimates roughly halve the doped constant, while the unscreened estimate reduces it to about one fifth and weakens the logarithmic behaviour most.

## Program and output

```python
# RESULT UNDER TEST: parabolic growth (X^2 = 2 k t) of a cation-deficient,
# hole-conducting oxide MO that contains a fixed uniform donor fraction d:
#     k = D_V * [ 1.5*(p2 - p1) + d*ln(p2/p1) ]
# Without donors this is a power law, 3*D_V*(v2 - v1) with v ~ P^(1/6);
# when donors fix the vacancies it is (D_V*d/4)*ln(P2/P1).
# Symbols: v, p, d = doubly charged vacancies, holes, donors per cation site;
# P = oxygen pressure (Torr), 1 = metal face, 2 = gas face; K = v p^2 / sqrt(P);
# D_V, D_h = vacancy and hole diffusivity; beta = D_V/D_h.
# Inside the functions k is measured in units of D_V.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq, minimize_scalar

# ---------- model parameters (round values) ----------
T = 1300.0                 # K
D_V = 5e-8                 # cm2/s
mobility_h = 0.3           # cm2/Vs
donor = 1e-3               # per cation site
P1, P2 = 1e-7, 100.0       # Torr
v_ref = 1e-4               # undoped vacancy fraction at P2
hours = 10.0
eps_r, a_nn, neighbours = 12.0, 0.30, 12   # -, nm, -
gap = 3.5                  # eV
kT = const.k * T / const.e                 # eV
D_h = mobility_h * kT                      # cm2/s
beta_real = D_V / D_h
K_ox = v_ref * (2 * v_ref)**2 / np.sqrt(P2)
NO_ION = 1e-12             # beta for practically perfect hole conduction


def holes(P, d, K=K_ox):
    """Hole fraction from mass action and neutrality 2v = d + p."""
    def g(u):
        return 2*u + np.log((d + np.exp(u))/2) - np.log(K) - 0.5*np.log(P)
    return np.exp(brentq(g, np.log(1e-14), 0.0, xtol=1e-14))


def k_closed(Pa, Pb, d, K=K_ox):
    pa, pb = holes(Pa, d, K), holes(Pb, d, K)
    return 1.5*(pb - pa) + (d*np.log(pb/pa) if d > 0 else 0.0)


def slopes(p, f, d, beta):
    """Gradients of p and of e*phi/kT from the two Nernst-Planck fluxes.
    f = inward vacancy flux; zero current makes the hole flux 2f."""
    v = (d + p)/2
    return np.linalg.solve([[0.5, -2*v], [1.0, p]], [f, 2*f*beta])


def k_moving(Pa, Pb, d, K=K_ox, beta=NO_ION):
    """Self-similar moving boundary, y = x/X(t), storage included."""
    pa, pb = holes(Pa, d, K), holes(Pb, d, K)
    metal_share = 1 - (d + pb)/2 - d    # new sites filled by arriving metal

    def rhs(y, s, k):
        dp = slopes(s[0], s[1], d, beta)[0]
        return [dp, -k*y*dp/2]

    def run(k, dense=False):
        return solve_ivp(rhs, (1.0, 0.0), [pb, k*metal_share], args=(k,),
                         method="DOP853", rtol=1e-9, atol=1e-9*pa,
                         dense_output=dense)
    guess = 1.5*(pb - pa) + d*np.log((pb + 2*beta*d)/(pa + 2*beta*d))
    k = brentq(lambda q: run(q).y[0, -1] - pa, 0.5*guess, 1.5*guess,
               xtol=1e-14, rtol=1e-11)
    return k, metal_share, run(k, True).sol


def pressure_of(p, d, K=K_ox):
    return ((d + p)/2 * p**2 / K)**2


# ---------- mass action from minimum of the defect free energy ----------
for d in (0.0, donor):
    for P in (1e-2, P2):
        def free_energy(u):
            p = np.exp(u)
            v = (d + p)/2
            return (v*(np.log(v) - 1) + p*(np.log(p) - 1)
                    - v*np.log(K_ox*np.sqrt(P)))
        best = minimize_scalar(free_energy, bounds=(-16, -4),
                               method="bounded", options={"xatol": 1e-9})
        assert abs(np.exp(best.x)/holes(P, d) - 1) < 1e-4

# ---------- closed formula against the moving-boundary solution ----------
# remaining difference: vacancy storage, of the order of the vacancy change
pressures = [1e-4, 1e-2, 1.0, P2]
rows = []
for P in pressures:
    pair = []
    for d in (0.0, donor):
        k, share, _ = k_moving(P1, P, d)
        assert abs(k*share/k_closed(P1, P, d) - 1) < 2e-4
        pair.append(k)
    assert pair[1] > pair[0]             # donors speed up growth
    rows.append((P, pair[0], pair[1], donor/4*np.log(P/P1)))

# power law without donors: increments grow by 100^(1/6) per two decades
k0 = [r[1] for r in rows]
step_ratio_undoped = (k0[3] - k0[2])/(k0[2] - k0[1])
assert abs(step_ratio_undoped/100**(1/6) - 1) < 2e-3
# logarithm deep in the donor regime: equal increments
K_deep = 1e-4*K_ox
kd = [k_moving(P1, P, donor, K_deep)[0] for P in pressures]
assert np.allclose(np.diff(kd), donor/4*np.log(100), rtol=5e-3)
# too few donors to fix the vacancies: power law is recovered
assert abs(k_moving(P1, P2, 1e-7)[0]/k0[3] - 1) < 5e-3
# hole exponents and crossover pressure
P_cross = (donor**3/K_ox)**2
assert abs(holes(P_cross, donor)/donor - 1) < 1e-8
hole_exp = np.log(holes(1e-2, donor)/holes(1e-4, donor))/np.log(100)
assert abs(hole_exp - 0.25) < 2e-3

# ---------- ionic conduction cuts the logarithm off at low P1 ----------
# (holds when holes are the only electronic carriers)
beta_big = 1e-5
s = 2*beta_big*donor
pa, pb = holes(P1, donor, K_deep), holes(P2, donor, K_deep)
k_cut = k_moving(P1, P2, donor, K_deep, beta_big)[0]
cut_formula = donor*np.log((pb + s)/(pa + s))
assert abs(k_cut/cut_formula - 1) < 5e-3
assert k_cut < 0.8*kd[3]

# ---------- profiles, potential and drift share ----------
profile = {}
for d in (0.0, donor):
    k, _, sol = k_moving(P1, P2, d)
    p_mid, f_mid = sol(0.5)
    dphi = slopes(p_mid, f_mid, d, NO_ION)[1]
    drift = -(d + p_mid)*dphi/f_mid
    drop = -quad(lambda y: slopes(*sol(y), d, NO_ION)[1], 0, 1,
                 epsabs=1e-8, limit=200)[0]
    assert abs(drop/np.log(holes(P2, d)/holes(P1, d)) - 1) < 1e-3
    profile[d] = (pressure_of(p_mid, d), drift, drop*kT)
mid0 = ((P1**(1/6) + P2**(1/6))/2)**6
assert abs(profile[0.0][0]/mid0 - 1) < 2e-3
assert abs(profile[0.0][1] - 2/3) < 1e-4
assert profile[donor][1] > 0.98
sol = k_moving(P1, P2, donor, K_deep)[2]
assert abs(pressure_of(sol(0.5)[0], donor, K_deep)/np.sqrt(P1*P2) - 1) < 0.02


# ---------- local exponents d ln k / d ln P2 ----------
def exponent(d):
    h = 1e-3
    up, down = (k_moving(P1, P2*np.exp(q), d)[0] for q in (h, -h))
    return np.log(up/down)/(2*h)


exp0, expd = exponent(0.0), exponent(donor)
for d, ex in ((0.0, exp0), (donor, expd)):
    v2 = (d + holes(P2, d))/2
    assert abs(ex/(v2/2/k_closed(P1, P2, d)) - 1) < 2e-3

# ---------- neglected effects for the example's own numbers ----------
p1d, p2d = holes(P1, donor), holes(P2, donor)
k_real = k_moving(P1, P2, donor, K_ox, beta_real)[0]
ion_ratio = 4*beta_real*(donor + p1d)/2/p1d
n_inner = np.exp(-gap/kT)/p1d            # one state per cation site and band
site_density = np.sqrt(2)/a_nn**3        # fcc cation lattice, nm^-3
l_B = const.e/(4*np.pi*const.epsilon_0*eps_r*kT)*1e9     # nm


def screening(sum_z2):
    """Inverse Debye length, association constant, ln activity shift of K."""
    kappa = np.sqrt(4*np.pi*l_B*sum_z2*site_density)
    B = neighbours*np.exp(2*l_B/(a_nn*(1 + kappa*a_nn)))
    return kappa, B, 3*l_B*kappa/(1 + kappa*a_nn)


def mobile(P, d, K, B):
    """Free plus hole-trapping vacancies; donor-vacancy pairs are immobile."""
    def g(u):
        p = np.exp(u)
        v = K*np.sqrt(P)/p**2
        free = d/(1 + B*v)
        return 2*v + B*v*free + B*v*p - free - p
    p = np.exp(brentq(g, np.log(1e-14), 0.0, xtol=1e-13))
    return K*np.sqrt(P)/p**2*(1 + B*p)


def k_assoc(d, K, B):
    val = quad(lambda u: mobile(np.exp(u), d, K, B), np.log(P1), np.log(P2),
               epsrel=1e-8)[0]/2
    return val, mobile(P2, d, K, B)/2/val


assert abs(k_assoc(donor, K_ox, 0.0)[0]/k_closed(P1, P2, donor) - 1) < 1e-6
kap_d, B_d, act_d = screening(3*donor)
kap_u, B_u, act_u = screening(6*v_ref)
B_bare = screening(0.0)[1]
K_shift = np.exp(act_d - act_u)
# donor pairing alone lowers the vacancy level but leaves it flat in pressure
flat = [mobile(P, donor, 1e-8*K_ox, B_d) for P in (P1, P2)]
assert abs(flat[1]/flat[0] - 1) < 1e-3 and flat[0] < 0.8*donor/2
cases = [("doped, unscreened", donor, K_ox, B_bare),
         ("doped, screened", donor, K_ox, B_d),
         ("doped, screened, K shifted", donor, K_ox*K_shift, B_d),
         ("undoped, unscreened", 0.0, K_ox, B_bare),
         ("undoped, screened", 0.0, K_ox, B_u)]
assoc = [(c[0], c[1]) + k_assoc(*c[1:]) for c in cases]
assert assoc[1][3] < assoc[4][3] and assoc[2][3] < assoc[4][3]

# ---------- output ----------
seconds = hours*3600


def thickness(k):
    return np.sqrt(2*k*D_V*seconds)*1e4      # micrometre


print(f"temperature {T:.0f} K, kT = {kT:.4f} eV")
print(f"D_V = {D_V:.1e} cm2/s, hole mobility = {mobility_h} cm2/Vs")
print(f"D_h = {D_h:.4f} cm2/s, D_V/D_h = {beta_real:.3e}")
print(f"donor fraction = {donor:.1e}, K = {K_ox:.2e} Torr^-1/2")
print(f"P1 = {P1:.1e} Torr, P2 = {P2:.0f} Torr, ln(P2/P1) = {np.log(P2/P1):.3f}")
print(f"undoped at P2: v = {v_ref:.1e}, p = {holes(P2, 0.0):.3e}")
print(f"undoped at P1: v = {holes(P1, 0.0)/2:.3e}, p = {holes(P1, 0.0):.3e}")
print(f"doped at P2: v = {(donor+p2d)/2:.4e}, p = {p2d:.3e}")
print(f"doped at P1: v = {(donor+p1d)/2:.4e}, p = {p1d:.3e}")
print(f"crossover pressure (p = d) = {P_cross:.3e} Torr")
print(f"doped hole exponent, 1e-4 to 1e-2 Torr = {hole_exp:.4f}")
print("k in cm2/s from moving boundary: P2, undoped, doped, log formula")
for P, ku, kdop, kl in rows:
    print(f"  {P:.0e} Torr  {ku*D_V:.3e}  {kdop*D_V:.3e}  {kl*D_V:.3e}")
print(f"closed formula at P2: undoped {k_closed(P1,P2,0.0)*D_V:.3e},"
      f" doped {k_closed(P1,P2,donor)*D_V:.3e} cm2/s")
print(f"undoped step ratio per two decades = {step_ratio_undoped:.4f}")
print(f"ratio k doped/undoped at P2 = {rows[3][2]/rows[3][1]:.2f}")
print(f"thickness after {hours:.0f} h: undoped {thickness(rows[3][1]):.2f} um,"
      f" doped {thickness(rows[3][2]):.2f} um")
print(f"local exponent at P2: undoped {exp0:.4f}, doped {expd:.4f}")
print(f"1/ln(P2/P1) = {1/np.log(P2/P1):.4f}")
for d, name in ((0.0, "undoped"), (donor, "doped")):
    m = profile[d]
    print(f"{name}: mid-scale P = {m[0]:.3e} Torr, drift share {m[1]:.4f},"
          f" potential drop {m[2]:.3f} V")
print(f"cut-off test: D_V/D_h = {beta_big:.0e}, K = {K_deep:.1e} Torr^-1/2")
print(f"  k/D_V = {k_cut:.4e}, formula {cut_formula:.4e}, no cut-off {kd[3]:.4e}")
print("NEGLECTED EFFECTS")
print(f"vacancy/hole conductivity ratio at P1 = {ion_ratio:.2e}")
print(f"change of k by ionic conduction = {100*(k_real/rows[3][2]-1):.3f} %")
print(f"change of k by storage and donor supply ="
      f" {100*(rows[3][2]/k_closed(P1,P2,donor)-1):.3f} %")
print(f"electrons at P1 (gap {gap} eV): n/p = {n_inner/p1d:.2e},"
      f" n/d = {n_inner/donor:.1e}")
print(f"donor diffusivity times effective drift charge number at which drift keeps pace with growth ="
      f" {rows[3][2]*D_V/np.log(p2d/p1d):.2e} cm2/s")
print(f"host cation diffusivity D_V*v = {D_V*(donor+p2d)/2:.2e} cm2/s")
print(f"permittivity {eps_r:.0f}, neighbour distance {a_nn:.2f} nm,"
      f" cation sites {site_density:.1f} nm^-3")
print(f"Bjerrum length {l_B:.3f} nm, Debye length doped {1/kap_d:.3f} nm,"
      f" undoped {1/kap_u:.3f} nm")
print(f"binding energy: unscreened {2*l_B/a_nn*kT:.3f} eV,"
      f" screened (doped) {np.log(B_d/neighbours)*kT:.3f} eV")
print(f"activity shift of K by doping: factor {K_shift:.2f}")
print("association: k relative to ideal model, local exponent at P2")
for name, d, kval, ex in assoc:
    print(f"  {name}: {kval/k_closed(P1, P2, d):.3f}, {ex:.4f}")
print(f"donor pairing alone: mobile v/(d/2) = {flat[0]/(donor/2):.3f} at P1,"
      f" {flat[1]/(donor/2):.3f} at P2")
print("all assertions hold")
```

Output:

```
temperature 1300 K, kT = 0.1120 eV
D_V = 5.0e-08 cm2/s, hole mobility = 0.3 cm2/Vs
D_h = 0.0336 cm2/s, D_V/D_h = 1.488e-06
donor fraction = 1.0e-03, K = 4.00e-13 Torr^-1/2
P1 = 1.0e-07 Torr, P2 = 100 Torr, ln(P2/P1) = 20.723
undoped at P2: v = 1.0e-04, p = 2.000e-04
undoped at P1: v = 3.162e-06, p = 6.325e-06
doped at P2: v = 5.4292e-04, p = 8.583e-05
doped at P1: v = 5.0025e-04, p = 5.028e-07
crossover pressure (p = d) = 6.250e+06 Torr
doped hole exponent, 1e-4 to 1e-2 Torr = 0.2493
k in cm2/s from moving boundary: P2, undoped, doped, log formula
  1e-04 Torr  1.026e-12  8.659e-11  8.635e-11
  1e-02 Torr  2.757e-12  1.445e-10  1.439e-10
  1e+00 Torr  6.488e-12  2.032e-10  2.015e-10
  1e+02 Torr  1.453e-11  2.638e-10  2.590e-10
closed formula at P2: undoped 1.453e-11, doped 2.634e-10 cm2/s
undoped step ratio per two decades = 2.1545
ratio k doped/undoped at P2 = 18.16
thickness after 10 h: undoped 10.23 um, doped 43.58 um
local exponent at P2: undoped 0.1721, doped 0.0515
1/ln(P2/P1) = 0.0483
undoped: mid-scale P = 1.884e+00 Torr, drift share 0.6667, potential drop 0.387 V
doped: mid-scale P = 3.668e-03 Torr, drift share 0.9966, potential drop 0.576 V
cut-off test: D_V/D_h = 1e-05, K = 4.0e-17 Torr^-1/2
  k/D_V = 3.6044e-03, formula 3.5978e-03, no cut-off 5.1895e-03
NEGLECTED EFFECTS
vacancy/hole conductivity ratio at P1 = 5.92e-03
change of k by ionic conduction = -0.112 %
change of k by storage and donor supply = 0.152 %
electrons at P1 (gap 3.5 eV): n/p = 1.07e-01, n/d = 5.4e-05
donor diffusivity times effective drift charge number at which drift keeps pace with growth = 5.13e-11 cm2/s
host cation diffusivity D_V*v = 2.71e-11 cm2/s
permittivity 12, neighbour distance 0.30 nm, cation sites 52.4 nm^-3
Bjerrum length 1.071 nm, Debye length doped 0.688 nm, undoped 1.538 nm
binding energy: unscreened 0.800 eV, screened (doped) 0.557 eV
activity shift of K by doping: factor 4.50
association: k relative to ideal model, local exponent at P2
  doped, unscreened: 0.191, 0.1413
  doped, screened: 0.465, 0.0604
  doped, screened, K shifted: 0.496, 0.0726
  undoped, unscreened: 1.847, 0.2333
  undoped, screened: 1.302, 0.2069
donor pairing alone: mobile v/(d/2) = 0.444 at P1, 0.444 at P2
all assertions hold
```
